# Must a PAW compensation charge resemble the density it compensates?: verification in Python

```python
"""PAW Hartree energy and the shape of the compensation charge.

Result under test: if the pseudo partial waves are complete inside the sphere,
    E = 1/2(nps+h|nps+h) + 1/2(n1|n1) - 1/2(nps1+h|nps1+h)
equals 1/2(n|n) for every compensation charge h confined to the sphere that
has the multipole moments of n1 - nps1.
n: all-electron density, nps: smooth density, n1 and nps1: their one-centre
expansions inside radius RC, (f|g): Coulomb integral.
Densities are f(r) = sum_l f_l(r) Y_l0, stored as arrays [l, radial point].
Hartree atomic units; electron density is positive, a nucleus counts as -Z.
"""
from math import factorial
import numpy as np
from numpy.polynomial import Polynomial
from numpy.polynomial.legendre import leggauss, legvander
from scipy.constants import physical_constants
from scipy.special import erf, spherical_jn

Z, RC, OCC = 2.0, 1.5, 2.0
CS = CP = np.sqrt(0.5)                 # s and p amplitudes of the hybrid
E_STATE = -Z**2 / 8
PI4 = 4 * np.pi

# ---- radial grid: Gauss-Legendre panels with a cumulative-integral matrix
NN = 30
x, wx = leggauss(NN)
P = legvander(x, NN)
prim = np.empty((NN, NN))
prim[:, 0] = x + 1
for k in range(1, NN):
    prim[:, k] = (P[:, k + 1] - P[:, k - 1]) / (2 * k + 1)
cum = (prim @ ((np.arange(NN) + 0.5) * P[:, :NN]).T) * wx
edges = np.array([0, RC / 2, RC, 2 * RC, 6, 10, 16, 25.0])
half = np.diff(edges) / 2
r = (edges[:-1, None] + half[:, None] * (1 + x)).ravel()
w = (half[:, None] * wx).ravel()
inside = r < RC
ri = r[inside]


def moments(f):
    return np.array([np.sum(w * f[l] * r**(l + 2)) for l in range(3)])


def enclosed(f, l):
    """Moment of f_l enclosed by radius r, at all grid points."""
    F = (f[l] * r**(l + 2)).reshape(-1, NN)
    panel = half * (F @ wx)
    start = np.cumsum(panel) - panel
    return (start[:, None] + half[:, None] * (F @ cum.T)).ravel()


def coul(f, g):
    """(f|g) from enclosed moments, including the field beyond the grid."""
    qf, qg = moments(f), moments(g)
    total = 0.0
    for l in range(3):
        total += np.sum(w * enclosed(f, l) * enclosed(g, l) / r**(2*l + 2))
        total += qf[l] * qg[l] / ((2*l + 1) * edges[-1]**(2*l + 1))
    return PI4 * total


def attraction(f):
    """Z times the integral of f/r over space."""
    return Z * np.sqrt(PI4) * np.sum(w * r * f[0])


def norm(f):
    return np.sqrt(np.sum(w * r**2 * f**2))


def density(rs, rp):
    """l = 0, 1, 2 parts of OCC*|CS rs Y00 + CP rp Y10|^2."""
    c = OCC / np.sqrt(PI4)
    return [c * (CS**2 * rs * rs + CP**2 * rp * rp),
            c * 2 * CS * CP * rs * rp,
            c * (2 / np.sqrt(5)) * CP**2 * rp * rp]


def pad(f):
    full = np.zeros((3, r.size))
    full[:, inside] = np.array(f)
    return full


# ---- all-electron orbital, closed form
amp = (Z / 2)**1.5
poly_s = Polynomial([2 * amp, -Z * amp])
poly_p = Polynomial([0, amp * Z / np.sqrt(3)])
decay = np.exp(-Z * r / 2)
Rs, Rp = poly_s(r) * decay, poly_p(r) * decay
n_ae = np.array(density(Rs, Rp))


def wave(l, energy, lead):
    """Regular solution in -Z/r at the given energy, as a power series."""
    a = np.zeros(50)
    a[0] = lead
    for k in range(1, 50):
        older = a[k - 2] if k > 1 else 0.0
        a[k] = (-2*Z*a[k - 1] - 2*energy*older) / (k * (k + 2*l + 1))
    return Polynomial(np.concatenate([np.zeros(l), a]))


def pseudize(l, f):
    """r^l times an even polynomial, matched to f through 3 derivatives."""
    powers = [l + 2 * k for k in range(4)]
    A = [[Polynomial.basis(p).deriv(d)(RC) if d else RC**p for p in powers]
         for d in range(4)]
    b = [f.deriv(d)(RC) if d else f(RC) for d in range(4)]
    coef = np.zeros(powers[-1] + 1)
    coef[powers] = np.linalg.solve(np.array(A), np.array(b))
    return Polynomial(coef)


state = [wave(0, E_STATE, 2 * amp), wave(1, E_STATE, amp * Z / np.sqrt(3))]
assert np.allclose(state[0](ri), Rs[inside], atol=1e-11)
assert np.allclose(state[1](ri), Rp[inside], atol=1e-11)
smooth = [pseudize(l, state[l])(ri) for l in range(2)]
Ps, Pp = Rs.copy(), Rp.copy()
Ps[inside], Pp[inside] = smooth
n_ps = np.array(density(Ps, Pp))


def one_centre(energies):
    """Project the smooth orbital on partial waves; return n1 and nps1."""
    ae, ps = [], []
    weight = np.sqrt(w[inside] * ri**2 * (1 - (ri / RC)**2))
    for l in range(2):
        full = [wave(l, e, 1.0) for e in energies]
        soft = np.array([pseudize(l, f)(ri) for f in full]).T
        c = np.linalg.lstsq(soft * weight[:, None], smooth[l] * weight,
                            rcond=None)[0]
        ae.append(np.array([f(ri) for f in full]).T @ c)
        ps.append(soft @ c)
    return pad(density(*ae)), pad(density(*ps))


# ---- confined shape functions (radial factor beside r^l)
def bell(t):
    return np.where(t < 1, (1 - t**2)**2, 0.0)


shapes = {
    "bell": bell(r / RC),
    "shell": (r / RC)**8 * bell(r / RC),
    "narrow": np.where(r < RC/2, (1 - (2*r/RC)**2)**3, 0.0),
    "sign-changing": (1 - 4 * (r / RC)**2) * bell(r / RC)}


def compensation(shape, q):
    g = np.array([r**l * shape for l in range(3)])
    return g * (q / moments(g))[:, None]


def paw(nps, n1, nps1, h, nucleus=False):
    """Smooth term and one-centre term of the PAW energy."""
    soft = nps1 + h * inside
    onsite = 0.5 * coul(n1, n1) - 0.5 * coul(soft, soft)
    if nucleus:
        onsite -= attraction(n1)
    return 0.5 * coul(nps + h, nps + h), onsite


# ---- reference Hartree energy from closed-form double integrals
def nested(m_out, m_in, k):
    """int_0^inf u^m_out e^(-ku) int_0^u t^m_in e^(-kt) dt du."""
    s = sum(k**i / factorial(i) * factorial(m_out + i)
            / (2*k)**(m_out + i + 1) for i in range(m_in + 1))
    return factorial(m_in) / k**(m_in + 1) * (
        factorial(m_out) / k**(m_out + 1) - s)


E_ref = 0.0
for l, p in enumerate(density(poly_s, poly_p)):
    for i, a in enumerate(p.coef):
        for j, b in enumerate(p.coef):
            if a != 0 and b != 0:
                E_ref += PI4/(2*l + 1) * a * b * nested(i + 1 - l, j + l + 2, Z)
assert abs(0.5 * coul(n_ae, n_ae) - E_ref) < 1e-10
E_ref_nuc = E_ref - OCC * Z * Z / 4      # mean 1/r of an n=2 orbital is Z/4
assert abs(attraction(n_ae) - OCC * Z * Z / 4) < 1e-10

n1, nps1 = one_centre([E_STATE])
diff = n1 - nps1
q = moments(diff)
q_nuc = q - np.array([Z / np.sqrt(PI4), 0, 0])
to_eV = physical_constants["Hartree energy in eV"][0]
print(f"Z = {Z:.1f}, rc = {RC:.2f} bohr, electrons = {OCC:.0f}, "
      f"orbital energy = {E_STATE:.3f} Ha")
print(f"electrons inside rc: n1 {np.sqrt(PI4)*moments(n1)[0]:.6f}, "
      f"nps1 {np.sqrt(PI4)*moments(nps1)[0]:.6f}")
print("moments q_l of n1-nps1, l=0,1,2 (bohr^l): "
      + ", ".join(f"{v:.6f}" for v in q))
print(f"closed-form Hartree energy = {E_ref:.10f} Ha = {E_ref*to_eV:.6f} eV")

# ---- complete partial waves: every confined shape gives the same energy
print("Electrons only: mismatch |h-(n1-nps1)|/|n1-nps1|, energies in Ha")
trials = {name: compensation(s, q) for name, s in shapes.items()}
trials["n1-nps1 itself"] = diff
for name, h in trials.items():
    a, b = paw(n_ps, n1, nps1, h)
    assert abs(a + b - E_ref) < 1e-9
    print(f"  {name:15s} mismatch {norm(h-diff)/norm(diff):7.3f} smooth "
          f"{a:.8f} one-centre {b:.8f} sum {a+b:.10f}")

# ---- with nucleus, and smooth energy lost above a reciprocal cutoff


def lost(rho, gmax):
    g, wg = leggauss(200)
    g, wg = gmax * (g + 1) / 2, gmax * wg / 2
    low = 0.0
    for l in range(3):
        ft = PI4 * spherical_jn(l, np.outer(g, r)) @ (w * r**2 * rho[l])
        low += np.sum(wg * ft**2) / (4 * np.pi**2)
    return 0.5 * coul(rho, rho) - low


GMAX = 6.0
print(f"With nucleus: reference {E_ref_nuc:.10f} Ha; "
      f"lost = smooth energy above G = {GMAX:.1f}/bohr")
tails = {}
for name, s in shapes.items():
    h = compensation(s, q_nuc)
    a, b = paw(n_ps, n1, nps1, h, True)
    tails[name] = lost(n_ps + h, GMAX)
    assert abs(a + b - E_ref_nuc) < 1e-9 and tails[name] > -1e-9
    print(f"  {name:15s} smooth {a:.6f} one-centre {b:.6f} "
          f"sum {a+b:.10f} lost {tails[name]:.3e} Ha")
assert tails["bell"] < tails["narrow"]
tail2 = lost(n_ps + compensation(shapes["bell"], q_nuc), 2 * GMAX)
assert -1e-9 < tail2 < 2e-5 and tail2 < tails["bell"]
print(f"  bell, lost above G = {2*GMAX:.1f}/bohr: {tail2:.3e} Ha")

# ---- wrong moments and a leaking shape
print("One moment removed (electrons only): reference minus PAW energy, Ha")
for l in range(3):
    q_bad = q.copy()
    q_bad[l] = 0.0
    out = ~inside
    law = PI4/(2*l + 1) * q[l] * np.sum((w * n_ps[l] * r**(1.0 - l))[out])
    errors = [E_ref - sum(paw(n_ps, n1, nps1, compensation(s, q_bad)))
              for s in shapes.values()]
    assert np.allclose(errors, law, atol=1e-9) and abs(law) > 1e-7
    print(f"  l = {l}: computed {errors[0]:.8f}, formula {law:.8f}")
leak = compensation(bell(r / (2 * RC)), q)
E_leak = sum(paw(n_ps, n1, nps1, leak))
assert abs(E_leak - E_ref) > 1e-6
print(f"bell of radius {2*RC:.1f} bohr (leaks out): PAW minus reference "
      f"= {E_leak-E_ref:.3e} Ha")

# ---- incomplete partial waves, with nucleus
refs = [-0.2, -0.9, -1.6, -2.5]
print("Off-energy partial waves at " + ", ".join(f"{e:.1f}" for e in refs)
      + " Ha, added in turn (with nucleus)")
spreads = []
for count in range(1, 5):
    m1, mps1 = one_centre(refs[:count])
    delta = (n_ps - mps1) * inside
    n_tot = n_ps + m1 - mps1
    E_tot = 0.5 * coul(n_tot, n_tot) - attraction(n_tot)
    qm = moments(m1 - mps1) - np.array([Z / np.sqrt(PI4), 0, 0])
    values = []
    for s in shapes.values():
        h = compensation(s, qm)
        E = sum(paw(n_ps, m1, mps1, h, True))
        cross = coul(delta, m1 - mps1 - h) - attraction(delta)
        assert abs(E - (E_tot - cross)) < 1e-8
        values.append(E)
    spreads.append(max(values) - min(values))
    print(f"  {count} per l: |delta|/|nps| {norm(delta)/norm(n_ps*inside):.2e}"
          f" spread {spreads[-1]:.2e} bell {values[0]:.8f} "
          f"energy of n {E_tot:.8f} Ha")
assert spreads[0] > 1e-5 and spreads[2] < spreads[0] and spreads[3] < 1e-7

# ---- direct three-dimensional quadrature, no multipole expansion
ct, wct = leggauss(24)
Y = np.array([np.full_like(ct, 1/np.sqrt(PI4)), np.sqrt(3/PI4) * ct,
              np.sqrt(5/(4*PI4)) * (3*ct**2 - 1)])
test_orbital = (CS * Rs[inside][:, None] * Y[0]
                + CP * Rp[inside][:, None] * Y[1])
assert np.allclose(np.einsum("li,lj->ij", n_ae[:, inside], Y),
                   OCC * test_orbital**2, atol=1e-12)
px = np.outer(ri, np.sqrt(1 - ct**2)).ravel()
pz = np.outer(ri, ct).ravel()
ring = 2 * np.pi * np.outer(w[inside] * ri**2, wct)


def charges(f):
    return (np.einsum("li,lj->ij", f[:, inside], Y) * ring).ravel()


def kernel(xa, za, xb, zb):
    """1/distance averaged over the azimuth of ring b."""
    total = 0.0
    for phi in (np.arange(16) + 0.5) * np.pi / 16:
        total = total + 1 / np.sqrt(
            xa[:, None]**2 + xb**2 - 2 * xa[:, None] * xb * np.cos(phi)
            + (za[:, None] - zb)**2)
    return total / 16


fx, fz = np.array([2.4]), np.array([1.8])
K_out = kernel(fx, fz, px, pz)
dist = np.hypot(fx[0], fz[0])
cosf = fz[0] / dist
Yf = [1/np.sqrt(PI4), np.sqrt(3/PI4)*cosf, np.sqrt(5/(4*PI4))*(3*cosf**2 - 1)]
V_mom = sum(PI4/(2*l + 1) * q[l] * Yf[l] / dist**(l + 1) for l in range(3))
V_diff = (K_out @ charges(diff))[0]
print(f"Potential {dist:.1f} bohr from the centre, Ha: moments {V_mom:.9f}, "
      f"n1-nps1 {V_diff:.9f}")
assert abs(V_diff - V_mom) < 1e-8
for name in shapes:
    V = (K_out @ charges(trials[name]))[0]
    assert abs(V - V_mom) < 1e-8
    print(f"  {name:15s} {V:.9f}")

# ---- two centres on the z axis sharing one Gaussian smooth density
D, ZG, ALPHA, QG = 5.0, 2.0, 0.4, 2.0
K_pair = kernel(px, pz, px, pz + D)
E_gauss = 0.5 * QG**2 * np.sqrt(2 * ALPHA / np.pi)
site_data = []
for z_site in (0.0, D):
    s = np.sqrt(px**2 + (pz + z_site - ZG)**2)
    v = QG * erf(np.sqrt(ALPHA) * s) / s
    dens = (QG * (ALPHA/np.pi)**1.5 * np.exp(-ALPHA * s**2)).reshape(ring.shape)
    local = pad([2 * np.pi * dens @ (wct * Y[l]) for l in range(3)])
    site_data.append((v, local))


def long_range(ca, cb):
    """Energy of Gaussian plus confined charges ca and cb."""
    E = E_gauss + charges(ca) @ K_pair @ charges(cb)
    for c, (v, _) in zip((ca, cb), site_data):
        E += v @ charges(c) + 0.5 * coul(c, c)
    return E


def two_centre_paw(ha, hb):
    E = long_range(ha, hb)
    for h, (_, local) in zip((ha, hb), site_data):
        E += 0.5 * coul(local + diff, local + diff)
        E -= 0.5 * coul(local + h, local + h)
    return E


E_two = long_range(diff, diff)
print(f"Two centres {D:.1f} bohr apart; Gaussian charge {QG:.1f}, exponent "
      f"{ALPHA:.1f}/bohr^2, at {ZG:.1f} bohr from the first")
print(f"  direct energy of full density: {E_two:.9f} Ha")
for na, nb in (("bell", "narrow"), ("shell", "sign-changing")):
    E = two_centre_paw(trials[na], trials[nb])
    assert abs(E - E_two) < 1e-8
    print(f"  PAW, {na} and {nb}: {E:.9f} Ha")
E_none = two_centre_paw(0 * diff, 0 * diff)
assert abs(E_none - E_two) > 1e-5
print(f"  PAW without compensation: {E_none:.9f} Ha")
print("checks complete")
```

Printed output:

```
Z = 2.0, rc = 1.50 bohr, electrons = 2, orbital energy = -0.500 Ha
electrons inside rc: n1 0.257453, nps1 0.203998
moments q_l of n1-nps1, l=0,1,2 (bohr^l): 0.015079, 0.007848, 0.001228
closed-form Hartree energy = 0.7875000000 Ha = 21.428967 eV
Electrons only: mismatch |h-(n1-nps1)|/|n1-nps1|, energies in Ha
  bell            mismatch   0.812 smooth 0.78518042 one-centre 0.00231958 sum 0.7875000000
  shell           mismatch   1.040 smooth 0.78361512 one-centre 0.00388488 sum 0.7875000000
  narrow          mismatch   0.959 smooth 0.78941538 one-centre -0.00191538 sum 0.7875000000
  sign-changing   mismatch   1.471 smooth 0.78346398 one-centre 0.00403602 sum 0.7875000000
  n1-nps1 itself  mismatch   0.000 smooth 0.78750000 one-centre 0.00000000 sum 0.7875000000
With nucleus: reference -1.2125000000 Ha; lost = smooth energy above G = 6.0/bohr
  bell            smooth 1.194853 one-centre -2.407353 sum -1.2125000000 lost 1.383e-04 Ha
  shell           smooth 0.658942 one-centre -1.871442 sum -1.2125000000 lost 9.947e-03 Ha
  narrow          smooth 3.689226 one-centre -4.901726 sum -1.2125000000 lost 1.757e-01 Ha
  sign-changing   smooth 1.152246 one-centre -2.364746 sum -1.2125000000 lost 7.005e-03 Ha
  bell, lost above G = 12.0/bohr: 1.243e-06 Ha
One moment removed (electrons only): reference minus PAW energy, Ha
  l = 0: computed 0.03459721, formula 0.03459721
  l = 1: computed -0.00239913, formula -0.00239913
  l = 2: computed 0.00005171, formula 0.00005171
bell of radius 3.0 bohr (leaks out): PAW minus reference = 3.327e-03 Ha
Off-energy partial waves at -0.2, -0.9, -1.6, -2.5 Ha, added in turn (with nucleus)
  1 per l: |delta|/|nps| 1.17e-01 spread 3.13e-03 bell -1.19327659 energy of n -1.19638718 Ha
  2 per l: |delta|/|nps| 2.83e-03 spread 1.51e-04 bell -1.22044762 energy of n -1.22032333 Ha
  3 per l: |delta|/|nps| 7.78e-05 spread 1.83e-06 bell -1.21384165 energy of n -1.21383931 Ha
  4 per l: |delta|/|nps| 8.84e-16 spread 8.88e-16 bell -1.21301861 energy of n -1.21301861 Ha
Potential 3.0 bohr from the centre, Ha: moments 0.018891764, n1-nps1 0.018891764
  bell            0.018891764
  shell           0.018891764
  narrow          0.018891764
  sign-changing   0.018891764
Two centres 5.0 bohr apart; Gaussian charge 2.0, exponent 0.4/bohr^2, at 2.0 bohr from the first
  direct energy of full density: 1.102195695 Ha
  PAW, bell and narrow: 1.102195695 Ha
  PAW, shell and sign-changing: 1.102195695 Ha
  PAW without compensation: 1.032668540 Ha
checks complete
```
